# When time reversal doubles the polarization quantum of an insulating chain

## What dimension and symmetry fix

In one dimension, polarization is dipole moment per length, which is a charge. Moving one electron of charge \(-e\) in every cell by the lattice constant \(a\) changes it by \(-ea/a=-e\) and restores the crystal. An ambiguity of electronic polarization is therefore an integer times \(e\). Symmetry decides which integers can occur.

Take independent electrons with spin-orbit coupling, filled bands and a gap. Time reversal is \(\Theta=JK\), where \(K\) is complex conjugation and \(J=i\sigma_y\) acts on spin. The matrix \(J\) is real, with \(J^T=-J\) and \(J^2=-1\), so \(\Theta^2=-1\). Position \(x\) commutes with \(\Theta\). If the Hamiltonian does too, so does the projector \(P\) on the filled states, and hence \(PxP\).

The eigenfunctions of \(PxP\) in the filled space are Wannier functions, and its eigenvalues are their centres. Let \(PxPw=Xw\). Then \(\Theta w\) has the same eigenvalue. It is also a different state: antiunitarity gives \(\langle\Theta f|\Theta g\rangle=\langle g|f\rangle\), and with \(f=w\), \(g=\Theta w\),

\[
-\langle\Theta w|w\rangle=\langle\Theta w|\Theta^2w\rangle=\langle\Theta w|w\rangle ,
\]

so the overlap vanishes. Wannier centres coincide in pairs.

This does not yet double the polarization quantum. The formal polarization is \(-e\sum_nX_n/a\), with one centre chosen from each lattice of equivalent centres. Nothing forbids choosing one partner here and the other a cell away, which shifts the sum by \(e\). What doubles is the quantum of polarization *change* along a path that keeps both the gap and time reversal. The total, ions included, follows suit if the ionic charges are even or the ions stay fixed.

## A formula that knows the pair centre

From here lengths are in units of \(a\), and \(k\) is the wavevector times \(a\). Site \(\tau\) in cell \(R\) has Bloch amplitude \(e^{ik(R+\tau)}u_k(\tau)\). Periodicity of the Bloch state requires

\[
u_{k+2\pi}=Vu_k,\qquad V=e^{-2\pi i\tau},\qquad P(k+2\pi)=VP(k)V^\dagger .
\]

Write a Wannier function as \(w=\int_0^{2\pi}\frac{dk}{2\pi}e^{ikx}\varphi(k)\), with \(P(k)\varphi=\varphi\). Since \(xe^{ikx}=-i\partial_ke^{ikx}\), integration by parts turns multiplication by \(x\) into \(i\partial_k\) acting on \(\varphi\); the boundary terms cancel by periodicity. Thus \(PxPw=Xw\) becomes

\[
P(k)\,i\partial_k\varphi=X\varphi .
\]

Set \(\varphi=e^{-iXk}\chi\). Then \(P\partial_k\chi=0\), and differentiating \(P\chi=\chi\) gives \(\partial_k\chi=(\partial_kP)\chi\). To first order this is \(\chi(k+dk)=P(k+dk)\chi(k)\), so \(\chi\) is carried by a product of projectors, \(\chi(2\pi)=F_{\rm full}\chi(0)\). The condition \(\varphi(2\pi)=V\varphi(0)\) gives

\[
V^\dagger F_{\rm full}\varphi(0)=e^{2\pi iX}\varphi(0).
\]

Let the columns of \(U_0\) be the \(2m\) filled states at \(k=0\). The Wilson loop \(L=U_0^\dagger V^\dagger F_{\rm full}U_0\) has eigenvalues \(e^{2\pi iX}\).

Time reversal, \(P(-k)=JP(k)^*J^\dagger\), folds this loop. Let \(F=P(\pi)\cdots P(0)\). The second half of the loop is \(P(2\pi)\cdots P(\pi)=V[P(0)\cdots P(-\pi)]V^\dagger\), and

\[
P(0)\cdots P(-\pi)=J[P(0)\cdots P(\pi)]^*J^\dagger=J(F^\dagger)^*J^\dagger=JF^TJ^\dagger .
\]

Hence \(L=U_0^\dagger JF^TJ^\dagger V^\dagger FU_0\). Because \(F=FU_0U_0^\dagger\), we have \(F^T=U_0^*U_0^TF^T\), and

\[
L=AB,\quad A=U_0^\dagger JU_0^*,\quad B=(FU_0)^TJ^\dagger V^\dagger(FU_0).
\]

Both factors are antisymmetric: \(J^T=-J\), while \(V\) is diagonal and independent of spin, so it commutes with \(J\). The determinant of an antisymmetric matrix is the square of its Pfaffian, so

\[
\det(AB-\Lambda)=\det A\,\det(B-\Lambda A^{-1})
=\left[\operatorname{Pf}A\,\operatorname{Pf}(B-\Lambda A^{-1})\right]^2 .
\]

Every eigenvalue is double, as Kramers' theorem required. Call the bracket \(p(\Lambda)\), and let \(\Lambda_j\) be one eigenvalue from each pair. Then \(p=c\prod_j(\Lambda_j-\Lambda)\) with \(c=\pm1\). The coefficient of \(\Lambda^m\) is \(c(-1)^m\), and also \(\operatorname{Pf}A\operatorname{Pf}(-A^{-1})\). For a \(2\times2\) block with upper right element \(s\), the corresponding element of \(-A^{-1}\) is \(1/s\), so the product is 1. A change of basis multiplies the two Pfaffians by inverse determinants, so the product is 1 in general. Therefore \(c=(-1)^m\), and setting \(\Lambda=0\) gives

\[
e^{2\pi i\sum_{\rm pairs}X}=(-1)^m\operatorname{Pf}A\,\operatorname{Pf}B .
\]

On a finite mesh the phase of the right side approximates that of the left, with an error that vanishes as the mesh is refined; projector products also slightly reduce the modulus. Replacing \(U_0\) by \(U_0W\) multiplies \(\operatorname{Pf}A\) by \(\det W^*\) and \(\operatorname{Pf}B\) by \(\det W\), so the result does not depend on the basis. The sum over pairs is thus defined modulo 1, and

\[
P_{\rm el}=-2e\sum_{\rm pairs}X\quad\text{modulo }2e .
\]

The determinant of \(L\) is the square of this phase factor. It loses a sign, and fixes \(P_{\rm el}\) modulo \(e\).

## From a label to a transported charge

Let \(H\) depend on a parameter \(\theta\), with sites fixed. Taking the inner product of the equation for \(\varphi\) with \(\varphi\), and summing over the filled functions,

\[
\sum_nX_n=\int\frac{dk}{2\pi}\sum_n i\langle u_n|\partial_ku_n\rangle .
\]

Differentiate with respect to \(\theta\) and integrate the term \(i\langle u_n|\partial_k\partial_\theta u_n\rangle\) by parts in \(k\). With \(z=\langle\partial_\theta u_n|\partial_ku_n\rangle\), the integrand is \(i(z-z^*)=-2\,{\rm Im}\,z\). Inserting filled intermediate states gives the trace of a product of two anti-Hermitian matrices, which is real and drops out. For empty states \(c\) and filled energy eigenstates \(v\), \(\langle c|\partial v\rangle=(\partial H)_{cv}/(E_v-E_c)\), so

\[
\frac{d}{d\theta}\sum_nX_n=-\int\frac{dk}{2\pi}\sum_{vc}
\frac{2\,{\rm Im}[(\partial_\theta H)_{cv}^*(\partial_kH)_{cv}]}{(E_c-E_v)^2}.
\]

This is the motion of real electrons. For slow driving, write the evolving state, apart from its phase, as \(v+\sum_cb_cc\). The Schrödinger equation gives, to first order in \(\dot\theta\),

\[
b_c=\frac{i\hbar\langle c|\dot v\rangle}{E_c-E_v}
=-\frac{i\hbar\dot\theta(\partial_\theta H)_{cv}}{(E_c-E_v)^2}.
\]

The velocity operator is \(\partial_kH/\hbar\). Its correction, \(2\,{\rm Re}\sum_cb_c^*(\partial_kH)_{cv}/\hbar\), reproduces the integrand times \(\dot\theta\). The ordinary band velocities integrate to zero over a full band, and mixing among filled states leaves the filled space unchanged.

On a closed cycle \(H\) returns, and with it the Pfaffian phase. If time reversal holds throughout, \(\sum_{\rm pairs}X\) changes continuously by an integer \(N\), and \(2N\) electrons per cell are transported. Two such routes between the same end states therefore differ by an even number of electrons. Without time reversal, \(\det L\) still returns, which guarantees an integer but not an even one.

## One chain, several routes

Consider sites A at 0 and B at \(1/2\), with two electrons per cell. Let \(a_R,b_R\) be spinors of annihilation operators:

\[
\begin{aligned}
H={}&\sum_R\Big[a_R^\dagger(t+\delta\cos\theta+i\alpha\sin\theta\,\sigma_y)b_R\\
&+a_{R+1}^\dagger(t-\delta\cos\theta+i\beta\sin\theta\,\sigma_z)b_R\\
&+i\lambda(b_R^\dagger\sigma_xb_{R+1}-a_R^\dagger\sigma_xa_{R+1})+{\rm h.c.}\Big]\\
&+\Delta\sin\theta\sum_R(a_R^\dagger a_R-b_R^\dagger b_R).
\end{aligned}
\]

Real hops and \(i\) times spin matrices are both invariant under \(\Theta\). The parameters are \(t=2.0\), \(\delta=1.3\), \(\Delta=2.6\), \(\alpha=0.3\), \(\beta=0.2\) and \(\lambda=0.1\) eV. The smallest gap on the cycle is 5.16 eV.

At \(\theta=60^\circ\), the filled bands are split by 417 meV at \(k=\pi/2\), yet their Wannier centres coincide. Energy degeneracy is not the cause: \(\Theta\) relates \(k\) to \(-k\), forcing equal band energies at \(k=0\) and \(\pi\), whereas \(PxP\) commutes with \(\Theta\) as a whole. The Pfaffian formula puts the pair at \(0.43483a\), and diagonalizing \(PxP\) in an open chain of 40 cells gives the same value.

Inversion \(x\to1/2-x\), which leaves spin untouched, exchanges A and B and maps \(\theta\) to \(-\theta\), so the pair at \(-60^\circ\) lies at \(0.06517a\). A true mirror would also reverse \(\alpha\) and \(\beta\); that amounts to a global spin rotation about \(x\), which does not move the centres. At \(\theta=0\) and \(180^\circ\) the chain is its own mirror image, so \(2X=1/2\) modulo 1. The solutions are \(X=1/4\) and \(3/4\), the centres of the strong bonds in the two cases. The determinant has the same phase for both and reports no difference modulo \(e\). The pair centre reports a difference of \(e\) modulo \(2e\), and the integrated current from \(\theta=0\) to \(180^\circ\) is indeed one electron per cell.

Now connect the polar states at \(\pm60^\circ\). Through \(\theta=0\), the summed displacement is

\[
2(0.06517-0.43483)a=-0.7393a .
\]

Through \(180^\circ\), the pair ends in the next cell:

\[
2(1.06517-0.43483)a=+1.2607a .
\]

The integrated current gives the same two values. They differ by two electrons moved by \(a\), and the complete cycle pumps two electrons.

Two controls isolate the cause. Removing spin and spin-orbit coupling leaves a chain whose time reversal squares to \(+1\); its cycle pumps one electron. Alternatively, start at \(60^\circ\) with the full spin-orbit chain, hold the angle of the down-spin terms and the spin-orbit hops fixed, and carry the angle of the up-spin terms once around. The gap stays above 4.6 eV at the sampled points and the Hamiltonian returns to its time-reversal-invariant start, but one electron is pumped. On the way the pair separates by up to \(0.5a\), the largest distance possible modulo \(a\). Time reversal at the end points therefore does not guarantee an even number; time reversal along the whole path does.

## Moving ions and coupled chains

If an ion of charge \(Ze\) slides by one cell while the electrons follow by \(2N\) places, the total polarization changes by \((Z-2N)e\). This is odd for odd \(Z\), even with perfect pairing.

A variant of the chain shows it. B slides by \(a\) past fixed A sites, with hops \(e^{-4d^2}(2.0+0.6\,i\,d\,\sigma_y)\) eV at signed separation \(d\), and site energies \(\pm2.6\) eV held fixed. If A has the lower energy, no electrons are transported; if B has, two are. For a B ion of charge \(+e\) the total changes are \(+e\) and \(-e\). For \(+2e\) they are \(+2e\) and 0.

In a crystal, \(\Theta\) also reverses the transverse wavevector \(q\), so at general \(q\) the pairs may split. The transported number is still an integer at each \(q\) and, by the current formula, continuous in \(q\) while the gap stays open. It is therefore constant, and it is even at \(q=0\), where time reversal acts within the single chain. Every value is then even.

To see this, add \(2t_\perp\cos q+2\lambda_\perp\sin q\,\sigma_z\) to the A site energy and subtract it from B, with \(t_\perp=0.1\) and \(\lambda_\perp=0.05\) eV. At \(\theta=60^\circ\) and \(q=\pi/2\) the pair splits by \(0.0067a\), yet the cycle pumps two electrons at all eight values of \(q\) tried. Coincident centres are thus sufficient for even transport, but not necessary.

## The numbers beside a hafnia capacitor

With one chain per area \(S=0.52\times0.50=0.26\ \mathrm{nm^2}\) and \(a=0.50\) nm, the ordinary quantum is \(e/S=61.6\ \mathrm{\mu C/cm^2}\) and the doubled one is \(123.2\ \mathrm{\mu C/cm^2}\) (\(1.232\ \mathrm{C/m^2}\)). The polarization changes are

\[
\begin{aligned}
0.7393\times61.62&=+45.6\ \mathrm{\mu C/cm^2},\\
-1.2607\times61.62&=-77.7\ \mathrm{\mu C/cm^2}.
\end{aligned}
\]

The same two end states give switched polarizations of opposite sign, depending on the route.

The cell size and gap are rough values in the regime of hafnia. The chain is not a calculation of hafnia, whose polar switching involves oxygen displacements. Its spin-orbit splitting is deliberately large for valence bands derived mainly from oxygen. Half of the smaller change, about \(23\ \mathrm{\mu C/cm^2}\), is comparable with the remanent polarization of hafnia films, very roughly \(20\ \mathrm{\mu C/cm^2}\), but the model's parameters were not derived from that material. What carries over is the counting: hafnium and oxygen have even nuclear charges, 72 and 8, so for independent electrons on a nonmagnetic, gapped path that every unit cell follows alike, different switching routes between the same states differ by multiples of \(2e/S\). If only every second chain takes the other route, the repeating cell is twice as wide and the average difference can be \(e/S\).

Real capacitors break the assumption of a uniform, insulating path. If half the area switches, and domain walls add nothing, 45.6 becomes \(22.8\ \mathrm{\mu C/cm^2}\). Leakage of one electron per hundred chains adds \(0.62\ \mathrm{\mu C/cm^2}\) to the measured charge, and leakage is not quantized.

The switched values above are for zero field. Within the model, a field of 3 MV/cm induces an electronic polarization of \(0.30\ \mathrm{\mu C/cm^2}\), or 0.65% of the smaller switched value. This contribution nearly cancels if the same field acts on both end states, and counts about twice if the field is reversed between them. The model's electronic susceptibility, 1.1, is only about a third of hafnia's, so the corresponding contribution in hafnia would be larger. The chosen coupling between chains changes the smaller switched value by \(-0.07\ \mathrm{\mu C/cm^2}\).

Tunnelling across the gap was estimated at the polar state without spin-orbit hops. With bond hops \(t_{1,2}=t\pm\delta\cos\theta\) and \(\varepsilon=\Delta\sin\theta\), the bands obey \(E^2=\varepsilon^2+t_1^2+t_2^2+2t_1t_2\cos k\). In the gap \(k=\pi+i\kappa\), so \(\cos k=-\cosh\kappa\) fixes the decay rate \(\kappa(E)\) per cell. At an energy drop of 0.150 eV per cell, the semiclassical probability \(\exp[-(2/0.150\ \mathrm{eV})\int\kappa\,dE]\) is \(e^{-71}\).

The thermal factor \(e^{-E_g/2k_BT}\) at 358 K is \(e^{-84}\), and \(\hbar\) divided by the gap and a switching time of 1 ns is \(1.3\times10^{-7}\). These effects are negligible for the ideal chain; defects can supply carriers by other means. Lattice response, local fields and electron correlation beyond a mean field lie outside the model and have not been sized. The numerical output below lists the main computed values.

## Computed results

```
Mean hop, hop modulation, site energy: 2.0, 1.3, 2.6 eV
Spin-orbit hops intra, inter, second: 0.3, 0.2, 0.1 eV
Lattice constant: 0.50 nm; area per chain: 0.260 nm^2
Polar states: theta = +/-60 degrees
Gap of polar state: 5.181 eV
Smallest gap, time-reversal-invariant cycle: 5.160 eV
Smallest gap, one-spin cycle: 4.684 eV
Occupied band splitting at k a = pi/2: 417.20 meV
Occupied band splitting at k a = 0 and pi: below 1e-06 meV
Pair centre, theta=+60 deg, Pfaffian: 0.43483 a
Pair centre, theta=+60 deg, open-chain PxP: 0.43483 a
Pair centre, theta=-60 deg, Pfaffian: 0.06517 a
Shift of centre, k mesh 200 to 400: 1.2e-06 a
Pair centres at theta=0 and 180 deg: 0.2500, 0.7500 a
Electrons moved, theta=0 to 180 deg: 1.00000
Electrons pumped, invariant cycle: 2.00000
Electrons pumped, spinless cycle: 1.00000
Electrons pumped, one-spin cycle: 1.00000
Largest pair splitting, one-spin cycle: 0.500 a
Summed electron shift, route through 0 deg: -0.73932 a
Summed electron shift, route through 180 deg: 1.26068 a
Ordinary quantum e/S: 61.62 uC/cm2
Doubled quantum 2e/S: 123.24 uC/cm2
Polarization change, route through 0 deg: +45.56 uC/cm2
Polarization change, route through 180 deg: -77.69 uC/cm2
B slides one cell, electrons on A: 0.000 electrons move
  total change with B ion charge +1e: +1.000 e
  total change with B ion charge +2e: +2.000 e
B slides one cell, electrons on B: 2.000 electrons move
  total change with B ion charge +1e: -1.000 e
  total change with B ion charge +2e: +0.000 e
Interchain hops, plain and spin-orbit: 0.1, 0.05 eV
Pair splitting at transverse phase pi/2: 0.00666 a
Interchain shift of switched polarization: -0.073 uC/cm2
Field: 3.0 MV/cm; energy drop per cell: 0.150 eV
Field-induced electronic polarization: 0.296 uC/cm2
Tunnelling exponent (probability exp(-x)): x = 71.1
Thermal exponent Eg/2kT at 358 K: 83.9
hbar/(gap x switching time), 1 ns: 1.3e-07
```
